Indium predeposition for a nominal first layer in an InGaAs well

**Question**

I am working on indium segregation in an InGaAs quantum well grown on GaAs, and I am stuck on this exercise:

"For nominal indium content 0.2 and segregation fraction 0.8, show that predepositing 0.8 monolayer of indium makes the first well layer reach nominal composition immediately."

I understand that a fraction R = 0.8 of the indium moves up to the next layer instead of staying where it was deposited. So I let the predeposited 0.8 monolayer segregate: 0.8 × 0.8 = 0.64 monolayer moves on. The first well layer then has 0.64 + 0.20 = 0.84 monolayer available and keeps one fifth of it, which gives 0.168, not 0.2.

Three things bother me. Where is my mistake? Why does putting almost a full monolayer of indium under the well not give a first layer that is nearly pure InAs? And is the dose 0.8 because R is 0.8, or is that an accident? I would also like to know how far to trust the number in a real growth run.

**Answer**

Your arithmetic is right, but it answers a different question. You let the predeposit lose a fifth of itself to the crystal before the well begins. The claim holds if the whole 0.8 monolayer is still floating on the surface when the first well layer starts to form. The exercise should say so, because the dose depends on it.

**The indium balance of one layer**

Measure all amounts in monolayers (ML), where 1 ML is one atom per group-III site of a single crystal layer. Define

x₀ = nominal indium fraction, so each well layer is supplied with x₀ ML of indium and 1 − x₀ ML of gallium,
xₙ = indium fraction built into well layer n,
sₙ = indium left floating on the surface after layer n is complete,
R = fraction of the available surface indium that moves on to the next layer.

The model assumes that R is the same for every layer and every coverage, that no indium evaporates, and that buried indium stays where it is. Gallium is not tracked: where the built-in indium and the supplied gallium do not add up to 1 ML, gallium exchanged with the surface is taken to make up the difference.

While layer n forms, the available indium is what was floating already plus what is supplied, sₙ₋₁ + x₀. The fraction 1 − R is built in and the fraction R floats on:

xₙ = (1 − R)(sₙ₋₁ + x₀)  (1)

sₙ = R(sₙ₋₁ + x₀)  (2)

Adding the two lines gives xₙ + sₙ = sₙ₋₁ + x₀, so no indium is lost or created. Note that R acts on floating and fresh indium alike; the surface does not remember which atom arrived when.

**The first layer without predeposition**

With a clean barrier, s₀ = 0, and (1) gives

x₁ = (1 − R)x₀ = 0.2 × 0.2 = 0.04.

The first layer has one fifth of the intended indium. The other 0.16 ML floats on.

**The dose that corrects it**

Now leave s₀ free and require x₁ = x₀:

(1 − R)(s₀ + x₀) = x₀.

Divide by 1 − R, which is allowed because R < 1:

s₀ + x₀ = x₀/(1 − R).

Subtract x₀ and use a common denominator:

s₀ = x₀/(1 − R) − x₀ = x₀[1 − (1 − R)]/(1 − R) = R x₀/(1 − R).

The equation is linear in s₀, so this is its one solution. Call it s*:

s* = R x₀/(1 − R)  (3)

For the numbers of the exercise,

s* = 0.8 × 0.2/0.2 = 0.8 ML.

Substituting back, the first layer has 0.8 + 0.2 = 1.0 ML of indium available and builds in one fifth of it:

x₁ = 0.2 × 1.0 = 0.2.

That is the required result.

This also settles your second worry. The 0.8 ML does not stay in the first layer. Of the 1.0 ML of indium available, 0.2 ML is built in and 0.8 ML ends up on top again. Together with the 0.8 ML of gallium supplied, the built-in 0.2 ML fills the layer: 0.2 + 0.8 = 1. The predeposit acts as a reservoir that is passed upward, not as a layer of InAs that gets buried.

**Why the composition stays nominal**

A correct first layer would be of little use if the second one were wrong. Put s₀ = s* into (2), using s* + x₀ = x₀/(1 − R) from the derivation above:

s₁ = R(s* + x₀) = R x₀/(1 − R) = s*.

The reservoir after layer 1 is the same as before it. Layer 2 therefore starts under the same conditions as layer 1, and so does each later layer. By induction, xₙ = x₀ and sₙ = s* throughout the well. In each layer the surface takes up as much indium as it gives away.

**What happens with a different dose**

For a general starting amount s₀, write the steady reservoir as s* = R(s* + x₀) and subtract this from (2):

sₙ − s* = R(sₙ₋₁ + x₀) − R(s* + x₀) = R(sₙ₋₁ − s*).

Each layer multiplies the mismatch by R, so after n − 1 layers

sₙ₋₁ − s* = Rⁿ⁻¹(s₀ − s*).

Now split the available indium in (1) into its steady part and the mismatch:

xₙ = (1 − R)(s* + x₀) + (1 − R)(sₙ₋₁ − s*).

The first term is x₀, by the definition of s*. Hence

xₙ = x₀ + (1 − R)Rⁿ⁻¹(s₀ − s*)  (4)

Too small a dose leaves the first layers poor in indium, and too large a dose makes them rich. Half the correct dose, s₀ = 0.4 ML, gives x₁ = 0.2 − 0.2 × 0.4 = 0.12. A dose of 1.2 ML gives x₁ = 0.2 + 0.2 × 0.4 = 0.28, although this is only bookkeeping, since 1.2 ML is more than a single surface layer can hold. In both cases the error fades by a factor 0.8 per layer.

For the untreated well, s₀ = 0. Since (1 − R)s* = R x₀, equation (4) becomes

xₙ = x₀ − Rⁿ⁻¹ R x₀ = x₀(1 − Rⁿ)  (5)

Take a well of 25 layers, with a rough layer thickness of 0.28 nm that ignores the expansion of the strained alloy. The well is 7.0 nm thick. The profiles are:

layer 1: 0.040 untreated, 0.200 predeposited
layer 2: 0.072 untreated, 0.200 predeposited
layer 5: 0.134 untreated, 0.200 predeposited
layer 10: 0.179 untreated, 0.200 predeposited
layer 25: 0.199 untreated, 0.200 predeposited

The untreated well comes within 5 % of nominal when Rⁿ ≤ 0.05. Since 0.8¹³ = 0.055 and 0.8¹⁴ = 0.044, this takes 14 layers, or 3.9 nm. More than half of the well is spent on the gradual onset.

As a test of the algebra, indium atoms were followed one by one, each with a chance of 0.2 of being captured at every layer it met, on 1,000,000 sites per layer. The first layer came out at 0.2006 with predeposition and 0.0400 without. Over the well and 15 barrier layers, the largest deviation from the formulas was 0.001 in either case, about twice the estimated counting noise of 0.00045. This confirms the consequences of a constant R; it cannot show that R is constant in a real crystal.

**What the 0.8 ML stands for**

By (5), layer n of an untreated well lacks x₀ − xₙ = x₀Rⁿ. In a very thick well the total shortage is a geometric series:

x₀(R + R² + R³ + …) = x₀R/(1 − R) = s*.

So the indium missing from the lower part of an untreated well is 0.8 ML, the same as the dose. It has not disappeared: it is the indium that the surface withheld while building up its floating reservoir. Predeposition fills the reservoir in advance, so that the well does not have to pay for it.

This answers your third question. The dose equals R when R x₀/(1 − R) = R, which for R > 0 means x₀ = 1 − R. Here 1 − R = 0.2 happens to equal x₀. For x₀ = 0.1 and the same R, the dose would be 0.8 × 0.1/0.2 = 0.4 ML.

The limits of (3) make sense too. As R → 0 nothing floats and no predeposit is needed. As R → 1 the dose grows without bound, because the surface must hold ever more indium to release x₀ per layer. The formula asks for more than one full monolayer when R x₀ > 1 − R. For R = 0.8 this happens above x₀ = 0.25, so the exercise is not far from the point where a single floating layer could no longer hold the dose.

**Your version of the problem**

Suppose that the predeposit does bind to the crystal as a layer of its own and loses the fraction 1 − R before the well starts. Then 0.16 ML stays behind and 0.64 ML floats on, so

x₁ = 0.2 × (0.64 + 0.20) = 0.168,

as you found. To have s* floating at the start, the supplied dose D must satisfy R D = s*, so

D = s*/R = 0.8/0.8 = 1.0 ML.

Of this, 0.2 ML stays behind below the first well layer and 0.8 ML floats. The two readings differ by 0.2 ML in dose. Which one is closer to a given run depends on how much of the predeposit is bound before the gallium supply opens, and the model does not decide that.

**The upper interface is not repaired**

When the well ends, the reservoir is still there. In the GaAs barrier no indium is supplied, so barrier layer k receives the fraction 1 − R of what has survived k − 1 earlier layers:

x(barrier, k) = (1 − R)Rᵏ⁻¹s* = x₀Rᵏ  (6)

The last step uses (1 − R)s* = R x₀ again. The first barrier layers contain 0.160, 0.128, … of indium; the fifth still has 0.066 and the tenth 0.021. The whole tail adds up to s* = 0.8 ML.

An untreated well of 25 layers has almost the same tail, because its reservoir has grown to 0.797 ML by then. Predeposition therefore sharpens the lower interface and leaves the upper one practically as it was. With constant R, the tail is proportional to the indium floating at the end of the well: if half of it could be removed before the barrier starts, every value in the tail would be halved.

**How far to trust the number**

The parameters are roughly typical of InGaAs wells grown on GaAs by molecular beam epitaxy near 773 K (500 °C), where segregation fractions around 0.8 are a reasonable rough value. One assumption that needs particular care is that R does not depend on coverage. In the estimates below, the floating dose is held at 0.8 ML and x₀ at 0.2, except where stated.

*An error in R.* If the true fraction is R′, the first layer is x₁ = (1 − R′) × 1.0. This gives 0.25 for R′ = 0.75 and 0.15 for R′ = 0.85. An error of 0.05 in R shifts the first layer by 0.05, a quarter of its nominal value. The cause is that a small change in R is a large relative change in 1 − R.

*Evaporation.* Let a fraction λ of the floating indium be lost after each layer. The first layer is still 0.2, but the reservoir then shrinks towards a steady value p that obeys

p = (1 − λ)R(p + x₀).

Add x₀ to both sides and collect the terms in p + x₀:

(p + x₀)[1 − (1 − λ)R] = x₀.

The composition tends to

x = (1 − R)(p + x₀) = (1 − R)x₀/[1 − (1 − λ)R].

For an assumed loss of 1 % per layer this is 0.04/0.208 = 0.192, and layer 25 has reached that value to the digits given. The composition ends about 4 % below nominal. This is small beside the first-layer shift caused by an error of 0.05 in R, but it lasts through the well, whereas the shift from a wrong R fades from layer to layer. Summed over the 25 layers, the two effects are of the same order.

*A limited number of surface sites.* Of the effects estimated here, this one changes the first layer most. A constant R lets the surface accept any amount of indium, whereas a real surface layer fills up. For an estimate, let one surface layer with indium fraction s exchange atoms with the layer below it, of fraction x, until equilibrium is reached:

s(1 − x) = K x(1 − s)  (7)

Surface sites without indium are treated as gallium, and K = exp(E/kT), where E is the energy gained when an indium atom moves to the surface in exchange for a gallium atom.

When indium is dilute, (7) reduces to s = Kx. The share on the surface is then s/(s + x) = K/(K + 1). Setting this equal to R gives K = R/(1 − R) = 4, or E = kT ln 4 = 0.092 eV at 773 K. This is the K that belongs to R = 0.8 if R was measured on dilute indium, for example far out in the barrier tail.

Now apply it to the first predeposited layer, where s + x = 0.8 + 0.2 = 1. Then s = 1 − x and 1 − s = x, and (7) becomes

(1 − x)² = K x².

Both 1 − x and x are positive, so the positive root applies:

(1 − x)/x = √K, hence x = 1/(1 + √K)  (8)

With K = 4 the first layer has x₁ = 1/3 instead of 0.2, an overshoot of two thirds relative to nominal. The surface holds 0.667 ML after that layer, less than the 0.8 ML it started with, because a crowded surface pushes more indium into the crystal. To find the right dose in this picture, solve (7) for s. Expanding the right-hand side and collecting s gives s(1 − x + Kx) = Kx, so at x = 0.2

s = Kx/(1 − x + Kx) = 0.8/(0.8 + 0.8) = 0.5 ML.

The outcome changes if K is instead chosen to reproduce the steady state of the exercise, s = 0.8 above x = 0.2. Equation (7) then requires K = (0.8/0.2)/(0.2/0.8) = 16, or E = 0.185 eV at the same temperature. Equation (8) gives x₁ = 1/5, and the 0.8 ML dose is right again.

The practical condition follows: R must be the value that holds at the indium coverage present during growth of the well. A value taken from a dilute tail can lead to a serious overdose. Equilibrium exchange is itself an idealisation, since at finite growth rate the exchange may not be completed, so the figure of 1/3 is an estimate of the size of the effect, not a prediction for a particular run.

*Islands.* The largest amount of indium at the surface in this scheme is 1.0 ML. InAs deposited on GaAs begins to form islands at roughly 1.6 ML, so the scheme works at about 0.6 of that rough threshold. This suggests that a flat surface is plausible, but the threshold refers to pure InAs and not to a floating layer on a strained alloy.

Within the constant-R model, then, the statement is correct once it reads "0.8 ML of indium floating on the surface when the first well layer starts". In a real run I would treat 0.8 ML as a starting dose, to be adjusted against a measured composition profile. The numerical output below lists the main values used here.

Calculated quantities

```
nominal indium fraction x0: 0.20
segregation fraction R: 0.80
monolayer thickness (rough): 0.28 nm
growth temperature (rough): 773 K
well: 25 layers = 7.00 nm
required floating indium: 0.800 ML
available indium in first layer: 1.000 ML
layer: x without / x with predeposition / pool without (ML)
   1: 0.0400 / 0.2000 / 0.1600
   2: 0.0720 / 0.2000 / 0.2880
   3: 0.0976 / 0.2000 / 0.3904
   5: 0.1345 / 0.2000 / 0.5379
  10: 0.1785 / 0.2000 / 0.7141
  14: 0.1912 / 0.2000 / 0.7648
  25: 0.1992 / 0.2000 / 0.7970
floating indium after layer 1, with: 0.800 ML
layers to 95 % of nominal, without: 14 = 3.92 nm
indium missing from thick untreated well: 0.800 ML
barrier layer: x after the predeposited well
   1: 0.1600
   2: 0.1280
   5: 0.0655
  10: 0.0215
total indium in barrier tail: 0.800 ML
atom simulation, sites per layer: 1000000
  first layer with predeposition: 0.2006
  first layer without: 0.0400
  largest deviation with / without: 0.00096 / 0.00092
  counting noise (1 sigma): 0.00045
NEGLECTED EFFECTS, dose kept at the required value
x1 if R = 0.75: 0.250; if R = 0.85: 0.150
pool if predeposit is partly built in: 0.640 ML
  x1 then: 0.168; dose needed: 1.000 ML
desorption, assumed loss per layer: 1 %
  x in layer 25: 0.1923; limit: 0.1923
site limit, K from dilute tail: 4.00
  exchange energy: 0.092 eV
  x1: 0.333; pool after layer 1: 0.667 ML
  dose that would be right: 0.500 ML
site limit, K from steady state: 16.00
  exchange energy: 0.185 eV; x1: 0.200
island onset (rough): 1.6 ML
peak surface indium / onset: 0.63
```
